# Why ZORA levels respond wrongly to a constant potential shift: test program

```python
"""ZORA and a constant potential shift, tested on the mercury atom.

Result under test: the ZORA operator V + s.p c^2/(2c^2 - V) s.p has levels that
move by (1 + S)*shift when V -> V + shift, where S is the norm of the implied
small component for a normalised large component. Scaled ZORA, E/(1 + S), is
exactly invariant for a Coulomb potential and nearly so for an atom. A kinetic
factor built from a fixed reference potential also removes the fault.

Symbols: P, Q = large and small radial functions; kappa = Dirac quantum number;
V = potential; V_kin = potential used in the kinetic factor c^2/(2c^2 - V_kin).
V_kin = V gives ZORA; V_kin = V - energy gives the Dirac equation.
Hartree atomic units. Basis: B-splines in x = ln r.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import BSpline, make_interp_spline
from scipy.linalg import eigh, solve

c = 1.0 / constants.fine_structure
c2 = c * c
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
Z = 80
shell_radius = 5.0

# ---------- radial basis and quadrature; the shell radius is a knot ----------
degree = 7
edges = np.log(shell_radius) + 0.32 * np.arange(-70, 8)
knots = np.concatenate([np.full(degree, edges[0]), edges,
                        np.full(degree, edges[-1])])
n_all = len(knots) - degree - 1
gauss_x, gauss_w = np.polynomial.legendre.leggauss(9)
half = 0.5 * np.diff(edges)
middle = 0.5 * (edges[1:] + edges[:-1])
x = (middle[:, None] + half[:, None] * gauss_x).ravel()
r = np.exp(x)
w = (half[:, None] * gauss_w).ravel() * r
splines = BSpline(knots, np.eye(n_all), degree)
B = splines(x)[:, 1:-1]
dB = splines.derivative()(x)[:, 1:-1] / r[:, None]
overlap = B.T @ (w[:, None] * B)
laplace = dB.T @ (w[:, None] * dB)
energy_floor = -float(Z * Z)      # lies below every level treated here


def level(kappa, index, V, V_kin):
    """Energy, small-component norm S, P and Q of one level (P normalised)."""
    D = dB + kappa * B / r[:, None]
    H = B.T @ ((w * V)[:, None] * B)
    H += D.T @ ((w * c2 / (2 * c2 - V_kin))[:, None] * D)
    # inverse form of the eigenproblem keeps valence levels accurate
    mu, vectors = eigh(overlap, H - energy_floor * overlap)
    value = mu[-1 - index]
    coef = vectors[:, -1 - index] / np.sqrt(value)
    P = B @ coef
    Q = c / (2 * c2 - V_kin) * (D @ coef)
    return energy_floor + 1 / value, np.sum(w * Q * Q), P, Q


def dirac(kappa, index, V, guess):
    """Dirac energy: the kinetic factor contains the energy itself."""
    energy = guess
    for _ in range(15):
        E, S, _, _ = level(kappa, index, V, V - energy)
        step = (E - energy) / (1 + S)
        energy += step
        if abs(step) < 1e-9:
            return energy
    raise AssertionError("Dirac iteration did not converge")


def zora(state, V):
    E, S, _, _ = level(*state, V, V)
    return E, S


# ---------- hydrogen-like ion: exact Sommerfeld energies ----------
V_coulomb = -Z / r
test_shift = 20.0
for kappa, n in ((-1, 1), (-1, 2), (1, 2), (-3, 3)):
    orbital_l = kappa if kappa > 0 else -kappa - 1
    gamma = np.sqrt(kappa**2 - (Z / c)**2)
    exact = c2 * (1 / np.sqrt(1 + (Z / c / (n - abs(kappa) + gamma))**2) - 1)
    state = (kappa, n - orbital_l - 1)
    tol = 1e-7 * abs(exact)
    for shift in (0.0, test_shift):
        E, S = zora(state, V_coulomb + shift)
        linear_law = shift + exact * (2 * c2 - shift) / (2 * c2 + exact)
        assert abs(E - linear_law) < tol
        assert abs(S + exact / (2 * c2 + exact)) < 1e-7
        assert abs(E / (1 + S) - shift - exact) < tol
    if n == 1:
        ion_dirac = exact
        ion_zora, ion_S = zora(state, V_coulomb)

# ---------- self-consistent Dirac atom, local-density exchange ----------
counts = {-1: 6, 1: 4, -2: 4, 2: 3, -3: 3, 3: 1, -4: 1}
states = [(k, i) for k, m in counts.items() for i in range(m)]
occ = {s: 2 * abs(s[0]) for s in states}
assert sum(occ.values()) == Z


def atom_potential(u):
    """Nuclear + Hartree + exchange potential of the radial density u."""
    coef = solve(laplace, B.T @ (w * u / r), assume_a="pos")
    hartree_r = B @ coef + Z * r / np.exp(edges[-1])
    density = u / (4 * np.pi * r * r)
    return (hartree_r - Z) / r - np.cbrt(3 * density / np.pi)


rV = -Z / (1 + 0.53 * r * Z**(1 / 3) / 0.8853)**2
energy = {s: 0.0 for s in states}
inputs, residuals = [], []
inner = r < 15
converged = False
for iteration in range(80):
    V = rV / r
    u = np.zeros_like(r)
    for s in states:
        E, S, P, Q = level(*s, V, V - energy[s])
        energy[s] += (E - energy[s]) / (1 + S)
        u += occ[s] * (P * P + Q * Q) / (1 + S)
    residual = r * atom_potential(u) - rV
    if np.max(np.abs(residual[inner])) < 1e-7:
        converged = True
        break
    inputs = (inputs + [rV])[-7:]
    residuals = (residuals + [residual])[-7:]
    rV = rV + 0.4 * residual
    if len(inputs) > 1:
        d_in = np.diff(np.array(inputs), axis=0).T
        d_res = np.diff(np.array(residuals), axis=0).T
        g = np.linalg.lstsq(d_res[inner], residual[inner], rcond=1e-8)[0]
        rV = rV - (d_in + 0.4 * d_res) @ g
assert converged
assert abs(np.sum(w * u) - Z) < 1e-7
energy = {s: dirac(*s, V, energy[s]) for s in states}

# ---------- separate check of Dirac levels by direct integration ----------
rV_curve = make_interp_spline(x, rV, k=5)


def mismatch(kappa, eps):
    """Wronskian of outward and inward solutions; zero at an eigenvalue."""
    def rhs(t, y):
        rad = np.exp(t)
        pot = float(rV_curve(t))
        return [-kappa * y[0] + (rad * (2 * c2 + eps) - pot) / c * y[1],
                kappa * y[1] - (rad * eps - pot) / c * y[0]]
    decay = np.sqrt(-eps * (2 + eps / c2))
    t_match = np.log(1 / decay)
    gamma = np.sqrt(kappa**2 - (Z / c)**2)
    opts = dict(method="DOP853", rtol=1e-10, atol=1e-13)
    out = solve_ivp(rhs, (-17.0, t_match), [1.0, (gamma + kappa) * c / Z],
                    **opts).y[:, -1]
    t_far = np.log(min(40.0, 40 / decay))
    inn = solve_ivp(rhs, (t_far, t_match), [1.0, -decay * c / (2 * c2 + eps)],
                    **opts).y[:, -1]
    return out[0] * inn[1] - out[1] * inn[0]


for s in ((-1, 0), (-1, 5)):
    window = 1e-6 * abs(energy[s]) + 5e-6
    low = mismatch(s[0], energy[s] - window)
    high = mismatch(s[0], energy[s] + window)
    assert low * high < 0

# ---------- constant shift of the atomic potential ----------
shift = 1.0
base = {s: zora(s, V) for s in states}
moved = {s: zora(s, V + shift) for s in states}
scaled = {s: base[s][0] / (1 + base[s][1]) for s in states}
plain_err = {s: moved[s][0] - shift - base[s][0] for s in states}
scaled_err = {s: moved[s][0] / (1 + moved[s][1]) - shift - scaled[s]
              for s in states}
report = {"1s": (-1, 0), "2s": (-1, 1), "5d5/2": (-3, 2), "6s": (-1, 5)}


def total(values):
    return sum(occ[s] * values[s] for s in states)


h = 10.0
slopes = {}
for name, s in report.items():
    E_up, S_up = zora(s, V + h)
    E_dn, S_dn = zora(s, V - h)
    E0, S0 = base[s]
    assert abs((E_up - E_dn) / (2 * h) - 1 - S0) < 1e-4 * S0
    assert abs(scaled_err[s]) < 0.05 * abs(plain_err[s])
    if name in ("1s", "2s"):
        measured = (E_up / (1 + S_up) - E_dn / (1 + S_dn)) / (2 * h) - 1
        predicted = -E0 * (S_up - S_dn) / (2 * h) / (1 + S0)**2
        assert abs(measured - predicted) < 0.02 * abs(predicted) + 1e-9
        slopes[name] = predicted

# ---------- charged shell: constant inside, falling off outside ----------
shell_inside = 1.0 / shell_radius
V_shell = V + shell_inside * np.minimum(1.0, shell_radius / r)
change, err_plain, err_scaled, err_fixed = {}, {}, {}, {}
for s in states:
    change[s] = dirac(*s, V_shell, energy[s] + shell_inside) - energy[s]
    E, S = zora(s, V_shell)
    err_plain[s] = E - base[s][0] - change[s]
    err_scaled[s] = E / (1 + S) - scaled[s] - change[s]
    err_fixed[s] = level(*s, V_shell, V)[0] - base[s][0] - change[s]
core, valence = report["1s"], report["6s"]
assert abs(change[core] - shell_inside) < 1e-7
assert abs(err_fixed[core]) < 1e-7
assert abs(err_plain[core] / (base[core][1] * shell_inside) - 1) < 1e-3
for cured in (err_scaled, err_fixed):
    assert abs(cured[valence]) < 0.5 * abs(err_plain[valence])
    assert abs(total(cured)) < 0.05 * abs(total(err_plain))

# ---------- output ----------
print(f"speed of light c = {c:.6f} a.u.; 2c^2 = {2 * c2:.3f} hartree")
print(f"Hydrogen-like ion, Z = {Z}, 1s level:")
print(f"  Dirac energy = {ion_dirac:.3f} hartree")
print(f"  ZORA energy = {ion_zora:.3f} hartree")
print(f"  S = {ion_S:.6f} (no unit)")
print(f"  scaled ZORA energy = {ion_zora / (1 + ion_S):.3f} hartree")
print(f"Neutral Hg atom, Dirac, local exchange; {iteration + 1} cycles")
print("Energies in hartree: Dirac, ZORA, scaled ZORA; then S (no unit)")
for name, s in report.items():
    print(f"  {name:6s}{energy[s]:13.5f}{base[s][0]:13.5f}"
          f"{scaled[s]:13.5f}{base[s][1]:13.4e}")
print(f"Constant shift = {shift:.1f} hartree")
print("Spurious level change in hartree: plain ZORA, scaled ZORA")
for name, s in report.items():
    print(f"  {name:6s}{plain_err[s]:14.4e}{scaled_err[s]:14.4e}")
print(f"  occupied sum {total(plain_err):.5f}, {total(scaled_err):.3e}")
print(f"  occupied sum, plain = {total(plain_err) * hartree_ev:.3f} eV")
print(f"  6s, plain = {plain_err[valence] * hartree_ev * 1e3:.3f} meV")
gap_change = plain_err[valence] - plain_err[core]
print(f"  spurious change of E(6s) - E(1s) = {gap_change:.5f} hartree")
for name, value in slopes.items():
    print(f"  scaled residual slope, {name} = {value:.3e} (no unit)")
print(f"Shell: radius {shell_radius:.1f} bohr, charge of one electron")
print(f"  potential energy inside = {shell_inside:.3f} hartree")
print("True (Dirac) level change in hartree, then errors in hartree of")
print("plain ZORA, scaled ZORA, ZORA with K fixed to the free atom")
for name, s in report.items():
    print(f"  {name:6s}{change[s]:10.6f}{err_plain[s]:12.3e}"
          f"{err_scaled[s]:12.3e}{err_fixed[s]:12.3e}")
print(f"  occupied sum of errors: plain {total(err_plain):.5f},")
print(f"    scaled {total(err_scaled):.3e}, fixed {total(err_fixed):.3e}")
print(f"  occupied sum, plain = {total(err_plain) * hartree_ev:.3f} eV")
print("no test failed")
```

Running it gives:

```
speed of light c = 137.035999 a.u.; 2c^2 = 37557.730 hartree
Hydrogen-like ion, Z = 80, 1s level:
  Dirac energy = -3532.192 hartree
  ZORA energy = -3898.869 hartree
  S = 0.103810 (no unit)
  scaled ZORA energy = -3532.192 hartree
Neutral Hg atom, Dirac, local exchange; 14 cycles
Energies in hartree: Dirac, ZORA, scaled ZORA; then S (no unit)
  1s      -3049.43107  -3360.83035  -3049.09882   1.0224e-01
  2s       -539.99813   -551.73585   -539.98375   2.1764e-02
  5d5/2      -0.29542     -0.29548     -0.29542   2.2972e-04
  6s         -0.22202     -0.22203     -0.22202   6.6788e-05
Constant shift = 1.0 hartree
Spurious level change in hartree: plain ZORA, scaled ZORA
  1s        1.0224e-01   -2.0343e-04
  2s        2.1764e-02   -5.2669e-05
  5d5/2     2.2969e-04    1.2561e-08
  6s        6.6781e-05    4.1367e-09
  occupied sum 0.54716, -1.013e-03
  occupied sum, plain = 14.889 eV
  6s, plain = 1.817 meV
  spurious change of E(6s) - E(1s) = -0.10217 hartree
  scaled residual slope, 1s = -2.035e-04 (no unit)
  scaled residual slope, 2s = -5.272e-05 (no unit)
Shell: radius 5.0 bohr, charge of one electron
  potential energy inside = 0.200 hartree
True (Dirac) level change in hartree, then errors in hartree of
plain ZORA, scaled ZORA, ZORA with K fixed to the free atom
  1s      0.200000   2.045e-02  -4.069e-05  -2.728e-12
  2s      0.200000   4.353e-03  -1.054e-05  -2.615e-12
  5d5/2   0.199970   4.594e-05  -2.399e-09   1.755e-08
  6s      0.198994   1.331e-05  -3.647e-10   1.638e-07
  occupied sum of errors: plain 0.10943,
    scaled -2.032e-04, fixed 4.739e-07
  occupied sum, plain = 2.978 eV
no test failed
```
